# Why direct RPA overestimates the correlation energy of helium: verification in Python

```python
"""
Result under test: for two electrons in one closed-shell orbital i, the
second-order part of the direct RPA (dRPA) correlation energy is twice MP2.
Symbols (hartree atomic units):
  gap D_a = e_a - e_i           Hartree-Fock orbital-energy differences
  K_ab = (ia|ib)                Coulomb integral of two transition densities
  w                             coupling of excitation oscillators, spin included
  dRPA energy = 1/2 Tr(Omega - D - w), Omega^2 = D^2 + 2 sqrt(D) w sqrt(D)
The MP2 and full CI references come from the explicit Hamiltonian of one
spin-up and one spin-down electron, with no use of the ring formulas.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.constants import physical_constants
from pyscf import gto, scf, mp, ao2mo, lib

lib.num_threads(1)
HARTREE_EV = physical_constants["Hartree energy in eV"][0]
ALL_SPINS = np.ones((2, 2))
OPPOSITE_SPINS = np.array([[0.0, 1.0], [1.0, 0.0]])


def ring_energy(gap, w):
    """Zero-point energy of coupled oscillators beyond first order in w."""
    root = np.sqrt(gap)
    omega_squared = np.diag(gap**2) + 2 * root[:, None] * w * root[None, :]
    omega = np.sqrt(np.linalg.eigvalsh(omega_squared))
    return 0.5 * (omega.sum() - gap.sum() - np.trace(w))


def second_order_formula(gap, w):
    return -0.5 * np.sum(w**2 / (gap[:, None] + gap[None, :]))


def second_order_numerical(gap, w):
    """Quadratic coefficient of ring_energy when w is scaled by s."""
    def even_part(s):
        return (ring_energy(gap, s * w) + ring_energy(gap, -s * w)) / (2 * s**2)
    return (4 * even_part(0.05) - even_part(0.1)) / 3


def excitation_equation_energy(gap, w):
    """dRPA energy from the non-symmetric excitation eigenvalue problem."""
    a = np.diag(gap) + w
    values = np.linalg.eigvals(np.block([[a, w], [-w, -a]])).real
    return 0.5 * (values[values > 0].sum() - np.trace(a))


def frequency_integrals(gap, w):
    """Integrals of Tr[ln(1+X)-X] and of -Tr X^2/2, both over 2 pi."""
    root = np.sqrt(gap)
    s = 2 * root[:, None] * w * root[None, :]
    points, weights = np.polynomial.legendre.leggauss(60)
    full = second = 0.0
    for x, weight in zip(points, weights):
        freq = 3.0 * (1 + x) / (1 - x)
        jac = 6.0 / (1 - x)**2
        xmat = s / (gap**2 + freq**2)[None, :]
        logdet = np.linalg.slogdet(np.eye(len(gap)) + xmat)[1]
        full += weight * jac * (logdet - np.trace(xmat))
        second -= weight * jac * 0.5 * np.trace(xmat @ xmat)
    return full / (2 * np.pi), second / (2 * np.pi)


def two_electron_system(h, eri):
    """h, eri in Hartree-Fock orbitals, orbital 0 doubly occupied."""
    n = len(h)
    fock = h + 2 * eri[:, :, 0, 0] - eri[:, 0, 0, :]
    assert np.max(np.abs(fock - np.diag(np.diag(fock)))) < 1e-6
    e = np.diag(fock)
    ham = (np.kron(h, np.eye(n)) + np.kron(np.eye(n), h)
           + eri.transpose(0, 2, 1, 3).reshape(n * n, n * n))
    e_hf = ham[0, 0]
    coupling = ham[0].reshape(n, n)
    # Brillouin: single excitations do not couple to the reference
    assert np.max(np.abs(coupling[0, 1:])) < 1e-6
    denominator = (2 * e[0] - e[:, None] - e[None, :]).ravel()
    mp2 = np.sum(ham[0, 1:]**2 / denominator[1:])
    fci = np.linalg.eigvalsh(ham)[0] - e_hf
    gap1 = e[1:] - e[0]
    k = eri[0, 1:, 0, 1:]
    gap = np.tile(gap1, 2)
    w = np.kron(ALL_SPINS, k)
    return dict(e=e, k=k, gap1=gap1, gap=gap, w=w, hf=e_hf, mp2=mp2, fci=fci,
                direct2=second_order_numerical(gap, w), drpa=ring_energy(gap, w))


def helium(basis):
    mol = gto.M(atom="He 0 0 0", basis=basis, verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol, mf.conv_tol_grad = 1e-13, 1e-8
    mf.kernel()
    c = mf.mo_coeff
    n = c.shape[1]
    eri = ao2mo.restore(1, ao2mo.kernel(mol, c), n)
    result = two_electron_system(c.T @ mf.get_hcore() @ c, eri)
    assert abs(result["hf"] - mf.e_tot) < 1e-9
    assert abs(result["mp2"] - mp.MP2(mf).run().e_corr) < 1e-8
    return result


# ---- helium in four basis sets ------------------------------------------
bases = ["6-31G", "cc-pVDZ", "cc-pVTZ", "cc-pVQZ"]
he = {b: helium(b) for b in bases}
for r in he.values():
    assert abs(r["direct2"] - 2 * r["mp2"]) < 1e-7
    assert abs(r["direct2"] - second_order_formula(r["gap"], r["w"])) < 1e-7
    assert abs(r["drpa"] - excitation_equation_energy(r["gap"], r["w"])) < 1e-7
    assert 2 * r["mp2"] < r["drpa"] < 0          # higher rings screen
    assert r["drpa"] < r["fci"] < 0              # dRPA overestimates here
    assert np.linalg.eigvalsh(r["k"])[0] > -1e-10

small = he["6-31G"]
D, K = small["gap1"][0], small["k"][0, 0]
assert len(small["gap1"]) == 1
assert abs(0.5 * (np.sqrt(D * D + 4 * D * K) - D - 2 * K) - small["drpa"]) < 1e-10
print("Helium, 6-31G (one virtual orbital), energies in hartree")
print(f"  occupied orbital energy      {small['e'][0]:.6f}")
print(f"  virtual orbital energy       {small['e'][1]:.6f}")
print(f"  gap D                        {D:.6f}")
print(f"  integral K                   {K:.6f}")
print(f"  oscillator frequency Omega   {np.sqrt(D * D + 4 * D * K):.6f}")
print("Helium correlation energies in hartree; last column is a pure ratio")
print("  basis     MP2        2nd-order dRPA  full dRPA  full CI    2nd/MP2")
for b, r in he.items():
    print(f"  {b:8s} {r['mp2']:.6f}  {r['direct2']:.6f}       {r['drpa']:.6f}"
          f"  {r['fci']:.6f}  {r['direct2'] / r['mp2']:.5f}")

# ---- cause and screening, largest basis ---------------------------------
big = he["cc-pVQZ"]
integral, integral2 = frequency_integrals(big["gap"], big["w"])
assert abs(integral - big["drpa"]) < 1e-7
assert abs(integral2 - 2 * big["mp2"]) < 1e-7
w_same = np.kron(np.eye(2), big["k"])
w_opposite = np.kron(OPPOSITE_SPINS, big["k"])
same2 = second_order_numerical(big["gap"], w_same)
opposite2 = second_order_numerical(big["gap"], w_opposite)
no_self = ring_energy(big["gap"], w_opposite)
assert abs(opposite2 - big["mp2"]) < 1e-7
assert abs(same2 + opposite2 - big["direct2"]) < 1e-7
assert big["fci"] < no_self < 0                  # overestimate is gone
print("Helium, cc-pVQZ, energies in hartree")
print(f"  Hartree-Fock total energy               {big['hf']:.6f}")
print(f"  2nd order, same-spin couplings only     {same2:.6f}")
print(f"  2nd order, opposite-spin couplings only {opposite2:.6f}")
print(f"  all orders, opposite-spin only          {no_self:.6f}")
print(f"  higher rings, dRPA minus 2nd order      {big['drpa'] - big['direct2']:.6f}")
print(f"  dRPA / full CI (ratio)                  {big['drpa'] / big['fci']:.4f}")
print(f"  dRPA / MP2 (ratio)                      {big['drpa'] / big['mp2']:.4f}")
print("  in eV: MP2 {:.4f}, 2nd-order dRPA {:.4f}, dRPA {:.4f}, full CI {:.4f}".format(
    *[big[q] * HARTREE_EV for q in ("mp2", "direct2", "drpa", "fci")]))

# ---- hydrogen atom: one electron, true correlation energy zero -----------
mol = gto.M(atom="H 0 0 0", basis="cc-pVQZ", spin=1, verbose=0)
h_ao = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
overlap = mol.intor("int1e_ovlp")
eri_ao = mol.intor("int2e")
exact_h, c_h = eigh(h_ao, overlap)
density = np.outer(c_h[:, 0], c_h[:, 0])
fock_h = (h_ao + np.einsum("pqrs,rs->pq", eri_ao, density)
          - np.einsum("prsq,rs->pq", eri_ao, density))
e_h, c_h = eigh(fock_h, overlap)
hf_h = 0.5 * (c_h[:, 0] @ (h_ao + fock_h) @ c_h[:, 0])
assert abs(hf_h - exact_h[0]) < 1e-9             # no correlation to be found
k_h = np.einsum("pqrs,p,qa,r,sb->ab", eri_ao, c_h[:, 0], c_h[:, 1:],
                c_h[:, 0], c_h[:, 1:], optimize=True)
drpa_h = ring_energy(e_h[1:] - e_h[0], k_h)
assert drpa_h < -1e-3
print("Hydrogen atom, cc-pVQZ, energies in hartree")
print(f"  Hartree-Fock energy                     {hf_h:.6f}")
print(f"  lowest one-electron eigenvalue          {exact_h[0]:.6f}")
print(f"  dRPA correlation energy (should be 0)   {drpa_h:.6f}")

# ---- neon: several occupied orbitals, factor below two -------------------
mol = gto.M(atom="Ne 0 0 0", basis="cc-pVTZ", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-12
mf.kernel()
nocc = mol.nelectron // 2
occ, vir = mf.mo_coeff[:, :nocc], mf.mo_coeff[:, nocc:]
nvir = vir.shape[1]
k_ne = ao2mo.general(mol, (occ, vir, occ, vir), compact=False)
k_ne = k_ne.reshape(nocc * nvir, nocc * nvir)
gap_ne = (mf.mo_energy[None, nocc:] - mf.mo_energy[:nocc, None]).ravel()
direct_ne = second_order_numerical(np.tile(gap_ne, 2), np.kron(ALL_SPINS, k_ne))
mp2_ne = mp.MP2(mf).run().e_corr
assert 1.0 < direct_ne / mp2_ne < 1.99
print("Neon atom, cc-pVTZ, all electrons correlated, energies in hartree")
print(f"  MP2 {mp2_ne:.6f}, 2nd-order dRPA {direct_ne:.6f},"
      f" ratio {direct_ne / mp2_ne:.4f}")

# ---- two-site Hubbard model: where the overestimate ends (restricted HF) -------
def hubbard_dimer(hop, repulsion):
    h_site = np.array([[0.0, -hop], [-hop, 0.0]])
    eri_site = np.zeros((2, 2, 2, 2))
    eri_site[0, 0, 0, 0] = eri_site[1, 1, 1, 1] = repulsion
    c = np.array([[1.0, 1.0], [1.0, -1.0]]) / np.sqrt(2)
    eri = np.einsum("pqrs,pi,qj,rk,sl->ijkl", eri_site, c, c, c, c)
    return two_electron_system(c.T @ h_site @ c, eri)


def boson_energy(gap, k, levels=30):
    """Ground state of an up and a down oscillator in a number basis."""
    lower = np.diag(np.sqrt(np.arange(1, levels)), 1)
    one = np.eye(levels)
    number = np.diag(np.arange(levels))
    x = np.kron(lower + lower.T, one) + np.kron(one, lower + lower.T)
    ham = gap * (np.kron(number, one) + np.kron(one, number)) + 0.5 * k * x @ x
    return np.linalg.eigvalsh(ham)[0] - k


print("Two-site Hubbard model, t = 1, correlation energies in units of t")
excess = {}
for u in (1.0, 3.0, 6.0):
    r = hubbard_dimer(1.0, u)
    assert abs(r["gap1"][0] - 2) < 1e-12 and abs(r["k"][0, 0] - u / 2) < 1e-12
    assert abs(r["drpa"] - (np.sqrt(1 + u) - 1 - u / 2)) < 1e-10
    assert abs(r["fci"] - (2 - np.sqrt(4 + u * u / 4))) < 1e-10
    assert abs(r["drpa"] - boson_energy(r["gap1"][0], r["k"][0, 0])) < 1e-6
    excess[u] = r["drpa"] - r["fci"]
    print(f"  U/t = {u:.0f}: MP2 {r['mp2']:.6f}, dRPA {r['drpa']:.6f},"
          f" exact {r['fci']:.6f}")
assert excess[1.0] < -1e-3 and abs(excess[3.0]) < 1e-10 and excess[6.0] > 1e-3

print("all tests passed")
```

Printed output:

```
Helium, 6-31G (one virtual orbital), energies in hartree
  occupied orbital energy      -0.914127
  virtual orbital energy       1.399859
  gap D                        2.313986
  integral K                   0.227670
  oscillator frequency Omega   2.731636
Helium correlation energies in hartree; last column is a pure ratio
  basis     MP2        2nd-order dRPA  full dRPA  full CI    2nd/MP2
  6-31G    -0.011200  -0.022400       -0.018845  -0.015002  2.00000
  cc-pVDZ  -0.025828  -0.051657       -0.045346  -0.032434  2.00000
  cc-pVTZ  -0.033138  -0.066275       -0.058966  -0.039079  2.00000
  cc-pVQZ  -0.035478  -0.070956       -0.063450  -0.040897  2.00000
Helium, cc-pVQZ, energies in hartree
  Hartree-Fock total energy               -2.861514
  2nd order, same-spin couplings only     -0.035478
  2nd order, opposite-spin couplings only -0.035478
  all orders, opposite-spin only          -0.035702
  higher rings, dRPA minus 2nd order      0.007506
  dRPA / full CI (ratio)                  1.5515
  dRPA / MP2 (ratio)                      1.7884
  in eV: MP2 -0.9654, 2nd-order dRPA -1.9308, dRPA -1.7266, full CI -1.1129
Hydrogen atom, cc-pVQZ, energies in hartree
  Hartree-Fock energy                     -0.499946
  lowest one-electron eigenvalue          -0.499946
  dRPA correlation energy (should be 0)   -0.013959
Neon atom, cc-pVTZ, all electrons correlated, energies in hartree
  MP2 -0.277292, 2nd-order dRPA -0.408664, ratio 1.4738
Two-site Hubbard model, t = 1, correlation energies in units of t
  U/t = 1: MP2 -0.062500, dRPA -0.085786, exact -0.061553
  U/t = 3: MP2 -0.562500, dRPA -0.500000, exact -0.500000
  U/t = 6: MP2 -2.250000, dRPA -1.354249, exact -1.605551
all tests passed
```
